THE NON-ADDITIVE THIRD VIRIAL COEFFICIENT: A WRONG ATTEMPT AND ITS REPAIR

The attempt in section 2 is wrong. It weights the three-body term with Mayer functions f where Boltzmann factors e belong. Its equations carry the label W.

1. Premises and conventions

Gas. Classical, identical, spherical molecules at temperature T and number density ρ, with β = 1/(kT). The potential energy is a sum of pair terms u₂ and triple terms u₃. The volume V tends to infinity, and the cluster integrals are taken to converge. The virial coefficients are defined by

βP = ρ + B₂ρ² + B₃ρ³ + …

B₃ is a volume squared, per molecule squared. Numerical values are multiplied by the square of the Avogadro constant and quoted in cm⁶/mol².

Notation.

eᵢⱼ = exp(−βu₂(rᵢⱼ)),  fᵢⱼ = eᵢⱼ − 1,  g = exp(−βu₃) − 1.

The sign ∬ means integration over the positions of molecules 2 and 3, with molecule 1 fixed. Split B₃ = B₃⁰ + ΔB₃, where B₃⁰ is the value for u₃ = 0. As section 5 derives,

B₃⁰ = −(1/3) ∬ f₁₂f₁₃f₂₃.  (1)

Wanted: the non-additive part ΔB₃.

Pair energy. Hard spheres of diameter σ. For r < σ, e = 0 and f = −1. For r > σ, e = 1 and f = 0. Two regions of triangle space are needed:

K, the core region, where all three distances are below σ;
Ω, the free region, where all three distances are above σ.

Triple energy. Let θ₁, θ₂, θ₃ be the interior angles of the triangle and q = cos θ₁ cos θ₂ cos θ₃. Take

u₃ = C₉A − C₁₂U,  (2)

A = (1 + 3q)/(r₁₂r₁₃r₂₃)³,

U = Σᵢ (1 + cos²θᵢ)/(rᵢⱼ⁶rᵢₖ⁶).

In the sum, j and k are the two partners of molecule i. Both C₉ and C₁₂ are positive. The first term is the Axilrod–Teller–Muto (ATM) dispersion energy. The second is a model induction energy.

Shape of the induction term. A molecule i of polarisability α in the fields Eⱼ and Eₖ of two point dipoles has the energy −α|Eⱼ + Eₖ|²/2. The non-additive part is v = −αEⱼ·Eₖ. Each field is proportional to the tensor Dᵢⱼ = (3nn − 1)/rᵢⱼ³ acting on its dipole, with n the unit vector along the pair. Average over independent, uniformly distributed dipole directions. Then ⟨v⟩ = 0, and ⟨v²⟩ is proportional to

tr(Dᵢⱼ²Dᵢₖ²) = 9(1 + cos²θᵢ)/(rᵢⱼ⁶rᵢₖ⁶).

To second order in v, the averaged Boltzmann factor is that of an attractive energy −β⟨v²⟩/2. The model adopts this shape for each of the three centres and treats the strength C₁₂ as a free parameter at the given temperature. It keeps no orientation variables and no dipolar pair energy.

Inside the cores. A distance below σ is replaced by σ in the denominators of A and U, and the angles are kept. This convention makes u₃ bounded.

Setting. A model of water vapour at T = 600 K, with the assumed parameters σ = 3.0 Å, C₉ = 25 eV Å⁹ and C₁₂ = 500 eV Å¹². All numbers below belong to this model and are not properties of real water.

Order of the calculation. Closed forms are worked to first order in βu₃. In any triangle

cos²θ₁ + cos²θ₂ + cos²θ₃ = 1 − 2q,  −1 ≤ q ≤ 1/8.

Hence |1 + 3q| ≤ 2 and Σᵢ(1 + cos²θᵢ) = 4 − 2q ≤ 6. The expansion parameter is therefore bounded by

β|u₃| ≤ β(2C₉/σ⁹ + 6C₁₂/σ¹²) = 0.158.

Measure. Start from 4πr₁₂² dr₁₂ · 2πr₁₃² dr₁₃ d(cos θ₁). The law of cosines gives |d(cos θ₁)| = r₂₃ dr₂₃/(r₁₂r₁₃), so the volume element is 8π² r₁₂r₁₃r₂₃ dr₁₂ dr₁₃ dr₂₃. Call one side L and the other two xL and yL. Then

d³r₂ d³r₃ = 8π² L⁵ xy dL dx dy.  (3)

The three cosines are (y² + 1 − x²)/(2y), (x² + 1 − y²)/(2x) and (x² + y² − 1)/(2xy). Their product is

q = N/(8x²y²),  (4)

N = −x⁶ + (y² + 1)x⁴ + (y² − 1)²x² − (y² + 1)(y² − 1)².

2. The attempt (wrong)

The false argument: equation (1) puts a Mayer function on each side of the triangle, and g is the Mayer function of the triple, so attach g to the same triangle.

ΔB₃ = −(1/3) ∬ f₁₂f₁₃f₂₃ g.  (W1, wrong)

For hard spheres the product of the three f is −1 in K and zero elsewhere. With g replaced by −βu₃,

ΔB₃ = (1/3) ∬ over K of g → −(β/3) ∬ over K of u₃.  (W2, wrong)

In K every denominator is frozen at σ, so

u₃ = (1 + 3q)C₉/σ⁹ − (4 − 2q)C₁₂/σ¹².

Two integrals remain: the volume V₀ of K and the mean m of q over K. Let L be the longest side, which can be chosen in three ways. The limits are 0 < L < σ, 0 < y < 1 and 1 − y < x < 1. For a function φ of the shape alone, (3) gives

∬ over K of φ = 4π²σ⁶ ∫ dy ∫ dx xy φ.

For φ = 1 the x integral is y² − y³/2 and the y integral is 5/24. Therefore

V₀ = 5π²σ⁶/6,  B₃⁰ = V₀/3 = 5π²σ⁶/18.  (5)

For φ = q use (4) and write s = 1 − y. The x integral is

[−(1 − s⁶)/6 + (1 + y²)(1 − s⁴)/4 + (1 − y²)²(1 − s²)/2 + (1 + y²)(1 − y²)² ln s]/(8y).

The integral of ln(1 − y)/y from 0 to 1 is −π²/6, and the other terms give rational numbers. The y integral is (37/24 − π²/6)/8. Divide by 5/24:

m = (37 − 4π²)/40 = −0.0620.  (6)

Equations (5) and (6) are sound, since they do not use (W1). Insert them in (W2):

ΔB₃ = −(5π²/18) β [(1 + 3m)C₉/σ³ − (4 − 2m)C₁₂/σ⁶].  (W3, wrong)

Wrong answer at 600 K: dispersion gives -14.5 cm⁶/mol², induction gives +54.4 cm⁶/mol², and their sum is +39.9 cm⁶/mol².

The expression is finite, has the dimension of a volume squared and vanishes with u₃. None of these three checks detects the fault.

3. The symptom

The answer comes from configurations that never occur. All of (W2) is collected in K, where the pair energy is infinite and the probability is zero. The region Ω, which holds every allowed triple, contributes nothing.

Make this a test. Add a finite constant u₀ to u₃ throughout K and leave u₃ unchanged elsewhere. Every configuration affected had zero Boltzmann weight and still has. The partition function, and with it B₃, cannot change.

But (1) and (W1) together give, for hard spheres,

B₃ = (1/3) ∬ over K of exp(−βu₃).  (W4, wrong)

The shift multiplies this by exp(−βu₀). The choice u₀ = kT ln 2 halves it. The choice u₃ = 0 throughout K makes the wrong ΔB₃ vanish, whatever u₃ is outside K. A pressure that depends on the convention inside the cores refutes (W1).

Two further symptoms follow from the same formula.

Sign. Put C₉ = 0, so that u₃ is negative everywhere. Since 4 − 2m > 0, (W3) gives ΔB₃ > 0: an added attraction raises the pressure. Section 5 proves that u₃ ≤ 0 implies ΔB₃ ≤ 0.

No pair forces. Put u₂ = 0, so that every f vanishes. Then (W1) gives zero for any u₃. Yet a repulsive u₃ lowers the configuration integral of three molecules below its ideal value, and section 5 shows that B₃ registers this change.

4. The faulty line

The fault is (W1). The steps after it are correct consequences of a false start.

The Boltzmann weight of three molecules is e₁₂e₁₃e₂₃(1 + g). Switching on u₃ changes this weight by e₁₂e₁₃e₂₃ g. Write each e as 1 + f:

e₁₂e₁₃e₂₃ g = g [1 + (f₁₂ + f₁₃ + f₂₃) + (f₁₂f₁₃ + f₁₂f₂₃ + f₁₃f₂₃) + f₁₂f₁₃f₂₃].  (7)

The bracket has eight terms. Line (W1) keeps the last and drops seven. For hard spheres the four groups add up as follows.

In Ω: 1 + 0 + 0 + 0 = 1. Line (W1) uses 0.
In K: 1 − 3 + 3 − 1 = 0. Line (W1) uses −1.

So the slip discards the allowed triples and gives the fully overlapping ones a negative weight.

In the additive coefficient (1) the seven other terms are absent because they cancel against contributions of one and two molecules. Those contributions contain no u₃, so they cannot cancel a term that carries g. The factor g already connects all three molecules, and no f is needed to connect them.

5. The mended derivation

Step 1. Cluster expansion. With the activity z, scaled so that z/ρ → 1 at low density, the grand partition function is

Ξ = 1 + Z₁z + Z₂z²/2 + Z₃z³/6 + …

Here Z₁ = V, Z₂ is the integral of e₁₂ over two positions, and Z₃ is the integral of e₁₂e₁₃e₂₃(1 + g) over three. Expand βPV = ln Ξ:

βP = z + b₂z² + b₃z³ + …,

2b₂V = Z₂ − Z₁²,  6b₃V = Z₃ − 3Z₁Z₂ + 2Z₁³.

For V → ∞ the integration over molecule 1 cancels the factor V:

2b₂ = ∫ f₁₂ d³r₂,

6b₃ = ∬ [e₁₂e₁₃e₂₃(1 + g) − e₁₂ − e₁₃ − e₂₃ + 2].  (8)

Step 2. Eliminate the activity. The density is

ρ = z ∂(βP)/∂z = z + 2b₂z² + 3b₃z³ + …

Its inverse is z = ρ − 2b₂ρ² + (8b₂² − 3b₃)ρ³ + … Substitution in βP gives

B₂ = −b₂,  B₃ = 4b₂² − 2b₃.  (9)

Step 3. Separate the part with g. By the expansion used in (7), the integrand of (8) is

f₁₂f₁₃f₂₃ + (f₁₂f₁₃ + f₁₂f₂₃ + f₁₃f₂₃) + e₁₂e₁₃e₂₃ g.

Each product of two f factorises in relative coordinates and integrates to (2b₂)². The three of them contribute −(1/3) · 3 · 4b₂² = −4b₂² to B₃, which cancels the first term in (9). The triple product gives (1). What remains is

ΔB₃ = −(1/3) ∬ e₁₂e₁₃e₂₃ [exp(−βu₃) − 1].  (10)

This holds under the premises on the gas in section 1, for any pair energy and to all orders in u₃.

Step 4. Repeat the three tests.

Cores: the product of the e vanishes wherever two hard spheres overlap, so the convention for u₃ there drops out.

Sign: the product of the e is non-negative. If u₃ ≤ 0 everywhere, then g ≥ 0 and ΔB₃ ≤ 0. If u₃ ≥ 0 everywhere, then ΔB₃ ≥ 0.

No pair forces: take u₂ = 0, with u₃ infinite in K and zero elsewhere. Then every e is 1, g = −1 in K, and (10) gives ΔB₃ = V₀/3. The excluded volume of triples raises the pressure.

Step 5. Hard spheres, first order. The product of the e is 1 in Ω and zero elsewhere, so

ΔB₃ = (β/3) ∬ over Ω of u₃.  (11)

Order the sides, which can be done in six ways, and let L be the shortest. The limits are L > σ, y > 1 and y < x < y + 1. Let φ be symmetric in the three sides and homogeneous of degree −n, with n > 6. The L integral in (3) is then elementary:

∬ over Ω of φ = [48π²/((n − 6)σⁿ⁻⁶)] ∫ dy ∫ dx xy φ(x, y, 1).  (12)

The prefactor is 16π²/σ³ for A, with n = 9, and 8π²/σ⁶ for U, with n = 12.

Step 6. Dispersion. By (4), at L = 1,

xyA = 1/(x²y²) + 3N/(8x⁴y⁴).

Its modulus is at most 2/y⁴ on a strip of unit width, so the integral converges absolutely. An antiderivative in x is

G(x) = −1/(xy²) + [3/(8y⁴)] [−x³/3 + (y² + 1)x − (y² − 1)²/x + (y² + 1)(y² − 1)²/(3x³)].

At the limits, G(y + 1) = 0 and G(y) = −1/(2y⁵) + 1/(8y⁷). The x integral is thus 1/(2y⁵) − 1/(8y⁷). Its integral over y from 1 to ∞ is 1/8 − 1/48 = 5/48. By (12), the integral of A over Ω is 5π²/(3σ³), and (11) gives

ΔB₃(dispersion) = 5π²C₉/(9kTσ³).  (13)

This is positive. The ATM energy is repulsive for the equilateral triangle (q = 1/8) and attractive for the straight chain (q = −1), and the repulsive shapes prevail in the integral.

Step 7. Induction. Insert the three cosines in U, at L = 1:

4x⁸y⁸U = x¹² − 2(y² + 1)x¹⁰ + (y⁴ + 6y² + 1)x⁸ + (y⁸ + 1)x⁴ + 2(3y⁸ − y¹⁰ + 3y² − 1)x² + (y⁸ + 1)(y² − 1)².

Divide by 4x⁷y⁷ to get xyU, and integrate term by term from x = y to x = y + 1. The result is

h(y) = 8/(3y⁴) + 1/(4y⁵) + 13/(24y⁹) − 5/(24y¹¹) + 1/(24y¹³) − 13/[4y³(y + 1)²] + 5/[6y²(y + 1)⁴].

By partial fractions, the integrals of 1/[y³(y + 1)²] and 1/[y²(y + 1)⁴] from 1 to ∞ are 3 ln 2 − 2 and 67/24 − 4 ln 2. The integral of h over the same range is therefore

S = 629/64 − (157/12) ln 2 = 0.759.

By (12), the integral of U over Ω is 8π²S/σ⁶, and (11) gives

ΔB₃(induction) = −8π²SC₁₂/(3kTσ⁶).  (14)

Step 8. Sum. For hard spheres with the triple energy (2), to first order in βu₃,

ΔB₃ = [π²/(kT)] [5C₉/(9σ³) − 8SC₁₂/(3σ⁶)].  (15)

Induction reverses the sign of the dispersion result when

C₁₂ > 5C₉σ³/(24S).  (16)

6. Size of the error in the model vapour at 600 K

The threshold (16) is 185 eV Å¹². The assumed C₁₂ = 500 eV Å¹² lies above it, so the model has a negative ΔB₃ although its dispersion part is positive.

The additive part (5) is B₃⁰ = 724.8 cm⁶/mol² in both treatments. The first-order values follow, in cm⁶/mol², with the error defined as wrong minus mended.

Dispersion part: wrong -14.5; mended +35.6; error -50.1.

Induction part: wrong +54.4; mended -96.2; error +150.5.

Sum ΔB₃: wrong +39.9; mended -60.5; error +100.4.

Whole B₃: wrong 764.7; mended 664.3; error +100.4.

Divide each part of (W3) by its counterpart, (13) or (14):

dispersion: wrong/mended = −(1 + 3m)/2 = −0.407,

induction: wrong/mended = −5(4 − 2m)/(48S) = −0.566.

Both parts have the wrong sign. The two ratios are independent of T, σ, C₉ and C₁₂, but they depend on the convention chosen inside the cores. With u₃ = 0 in K instead, both ratios are zero, and the error is the loss of the whole of ΔB₃.

With the convention of section 1, the error is 1.66 times the magnitude of the mended ΔB₃ and 15.1 % of the mended B₃. At a molar density of 1000 mol/m³, the term B₃ρ² of the compressibility factor βP/ρ comes out too large by 1.0 × 10⁻⁴.

The disagreement in sign survives beyond first order. Convexity of the exponential gives g ≥ −βu₃ at every point. In (10), g enters with a non-positive weight, so the unexpanded ΔB₃ is at most the value (15). In (W1) for hard spheres, g enters with a non-negative weight, so the unexpanded wrong result is at least the value (W3). To all orders in u₃, the model's ΔB₃ is therefore negative, the attempt's is positive, and the first-order error of 100.4 cm⁶/mol² is a lower bound on their difference.